# Spiral steps as a level set: loops from a dislocation pair: verification in Python

```python
# RESULT UNDER TEST
# Steps on a crystal surface are the curves psi = u - theta = 0 (mod 2 pi);
# u is single valued, theta is the signed sum of angles about dislocations.
# u_t = v0 |grad psi| (1 + rc div(grad psi/|grad psi|)) moves each step with
# V = v0 (1 - rc*curvature).  An opposite-sign pair at distance d emits closed
# loops by automatic reconnection if d > 2 rc, and is inert if d < 2 rc.
# Simulations use rc (critical radius) as length and rc/v0 as time.
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import iv, kv

TWO_PI = 2 * np.pi


def make_surface(nx, ny, ix0, jy0, h, cores):
    """Grid whose cell centres lie at multiples of h; cores = [(cell, sign)]."""
    x = (np.arange(nx) - ix0 + 0.5) * h
    y = (np.arange(ny) - jy0 + 0.5) * h
    X, Y = np.meshgrid(x, y, indexing="ij")
    theta = np.zeros((nx, ny))
    ex = np.zeros((nx - 1, ny))
    ey = np.zeros((nx, ny - 1))
    for cell, sign in cores:
        angle = np.arctan2(Y, X - cell * h)
        theta += sign * angle
        ex += sign * ((np.diff(angle, axis=0) + np.pi) % TWO_PI - np.pi)
        ey += sign * ((np.diff(angle, axis=1) + np.pi) % TWO_PI - np.pi)
    return SimpleNamespace(nx=nx, ny=ny, ix0=ix0, jy0=jy0, h=h, X=X, Y=Y,
                           x=x, y=y, theta=theta, ex=ex, ey=ey,
                           cores=cores, dt=0.25 * h * h)


def minmod(a, b):
    return (np.maximum(0, np.minimum(a, b))
            + np.minimum(0, np.maximum(a, b)))


def advance(u, S, steps):
    """Explicit time steps; zero normal derivative of psi at the wall."""
    h, nx, ny = S.h, S.nx, S.ny
    px, mx = np.zeros((nx + 1, ny)), np.zeros((nx + 1, ny))
    py, my = np.zeros((nx, ny + 1)), np.zeros((nx, ny + 1))
    pxy = np.zeros((nx, ny))
    for _ in range(steps):
        px[1:-1] = (u[1:] - u[:-1] - S.ex) / h
        py[:, 1:-1] = (u[:, 1:] - u[:, :-1] - S.ey) / h
        pxx = (px[1:] - px[:-1]) / h
        pyy = (py[:, 1:] - py[:, :-1]) / h
        gx = 0.5 * (px[1:] + px[:-1])
        gy = 0.5 * (py[:, 1:] + py[:, :-1])
        pxy[1:-1, 1:-1] = (gx[1:-1, 2:] - gx[1:-1, :-2]
                           + gy[2:, 1:-1] - gy[:-2, 1:-1]) / (4 * h)
        # second-order one-sided slopes, taken from the higher neighbour
        mx[1:-1] = 0.5 * h * minmod(pxx[1:], pxx[:-1])
        my[:, 1:-1] = 0.5 * h * minmod(pyy[:, 1:], pyy[:, :-1])
        ux = np.maximum(np.maximum(px[1:] - mx[1:], -px[:-1] - mx[:-1]), 0)
        uy = np.maximum(np.maximum(py[:, 1:] - my[:, 1:],
                                   -py[:, :-1] - my[:, :-1]), 0)
        gx2, gy2 = gx * gx, gy * gy
        bend = ((pxx * gy2 - 2 * gx * gy * pxy + pyy * gx2)
                / (gx2 + gy2 + 1e-8))
        u = u + S.dt * (np.sqrt(ux * ux + uy * uy) + bend)
    return u


def trace_steps(u, S):
    """Join grid cells through crossed edges; return the closed loops."""
    phase = np.mod(u - S.theta, TWO_PI)
    cx = np.rint((phase[:-1] + np.diff(u, axis=0) - S.ex - phase[1:])
                 / TWO_PI).astype(int)
    cy = np.rint((phase[:, :-1] + np.diff(u, axis=1) - S.ey - phase[:, 1:])
                 / TWO_PI).astype(int)
    shape = (S.nx + 1, S.ny + 1)
    size = shape[0] * shape[1]
    ids = np.arange(size).reshape(shape)
    i, j = np.nonzero(cx)
    k, m = np.nonzero(cy)
    a = np.concatenate([ids[i + 1, j], ids[k, m + 1]])
    b = np.concatenate([ids[i + 1, j + 1], ids[k + 1, m + 1]])
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(size, size))
    label = connected_components(graph, directed=False)[1]
    used = np.unique(label[a])
    label = label.reshape(shape)
    wall = np.unique(np.concatenate([label[0], label[-1],
                                     label[:, 0], label[:, -1]]))
    ends = [label[S.ix0 + c, S.jy0] for c, _ in S.cores]
    loops = np.setdiff1d(np.setdiff1d(used, wall), ends)
    joined = ends[0] == ends[1] and ends[0] not in wall
    return loops, joined, label, cx


def bowing_step(d, t_end, points=400):
    """Half of a symmetric pinned step as a moving curve (no level set).
    Returns the time of contact with its mirror image, and final apex y."""
    core = np.array([[d / 2, 0.0]])

    def velocity(t, z):
        P = z.reshape(-1, 2)
        full = np.vstack([[[-P[1, 0], P[1, 1]]], P, core])
        first = 0.5 * (full[2:] - full[:-2])
        second = full[2:] - 2 * full[1:-1] + full[:-2]
        s2 = np.sum(first**2, axis=1)[:, None]
        normal = np.column_stack([-first[:, 1], first[:, 0]]) / np.sqrt(s2)
        v = second / s2 + normal
        v[0, 0] = 0.0
        return v.ravel()

    def contact(t, z):
        P = z.reshape(-1, 2)
        return np.min(np.where(P[:, 1] < -0.2, P[:, 0], 1.0))
    contact.terminal = True
    start = np.zeros((points, 2))
    start[:, 0] = np.linspace(0, d / 2, points + 1)[:-1]
    sol = solve_ivp(velocity, (0, t_end), start.ravel(), method="LSODA",
                    events=contact, rtol=1e-6, atol=1e-8, lband=3, uband=3)
    assert sol.success
    hit = sol.t_events[0]
    return (hit[0] if len(hit) else None), sol.y[1, -1]


def spiral_frequency():
    """Shooting for the rigidly rotating spiral with a point core."""
    low, high = 0.2, 0.5
    for _ in range(36):
        w = 0.5 * (low + high)

        def slope(r, q):
            return (1 + q * q) * (np.sqrt(1 + q * q) - q / r - w * r)

        def too_steep(r, q):
            return q[0] - (w * r + 5)

        def too_flat(r, q):
            return q[0]
        too_steep.terminal = too_flat.terminal = True
        too_flat.direction = -1
        sol = solve_ivp(slope, (1e-3, 40), [5e-4], rtol=1e-8, atol=1e-10,
                        events=(too_steep, too_flat))
        if len(sol.t_events[1]):
            high = w
        else:
            low = w
    return 0.5 * (low + high)


# ---- illustrative parameters for CdTe(111); v0 is unrealistically high: the
# equilibrium Cd pressure it implies is far above that of CdTe at 673 K
T = 673.0              # K
lattice = 0.648        # nm
beta = 0.10            # step free energy, eV/nm
sigma = 0.05           # relative supersaturation
v0 = 40.0              # straight-step speed, nm/s
xs = 10.0              # surface diffusion length, nm
d_active, d_inert = 50.0, 8.0   # nm
kT = const.k * T / const.e
step_height = lattice / np.sqrt(3)
pair_area = np.sqrt(3) / 4 * lattice**2
dmu = kT * np.log(1 + sigma)
rc = beta * pair_area / dmu
tau = rc / v0

# critical radius and barrier from the island free energy itself
island = minimize_scalar(
    lambda R: -(TWO_PI * R * beta - np.pi * R * R * dmu / pair_area),
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-8})
barrier = -island.fun
assert abs(island.x / rc - 1) < 1e-4
assert abs(barrier / (np.pi * beta * rc) - 1) < 1e-6

# ---- circular island: grid against the integrated velocity law
S = make_surface(80, 80, 40, 40, 0.2, [])
R0, t_island = 2.0, 3.0
u = advance(R0 - np.hypot(S.X, S.Y), S, int(round(t_island / S.dt)))
x_cross = np.interp(0.0, -u[40:, 40], S.x[40:])
R_grid = np.hypot(x_cross, S.y[40])
R_law = brentq(lambda R: R - R0 + np.log((R - 1) / (R0 - 1)) - t_island,
               R0, 8)
assert abs(R_grid - R_law) < 0.05, (R_grid, R_law)

# ---- single spiral: grid against shooting
omega = spiral_frequency()
S = make_surface(70, 70, 35, 35, 0.2, [(0, 1)])
u1 = advance(np.zeros((70, 70)), S, int(round(12 / S.dt)))
n_turn = int(round(19 / S.dt))
u2 = advance(u1, S, n_turn)
omega_grid = np.mean((u2 - u1)[34:36, 34:36]) / (n_turn * S.dt)
assert abs(omega_grid / omega - 1) < 0.05, (omega_grid, omega)

# ---- threshold 2 rc from the moving curve, both sides
hit_below, apex_below = bowing_step(1.9, 40)
hit_above, _ = bowing_step(2.1, 100)
apex_arc = 1 - np.sqrt(1 - 0.95**2)
assert hit_below is None and abs(apex_below - apex_arc) < 0.01
assert hit_above is not None

# ---- inert pair on the grid: no loop, far level rises by arcsin(d/2rc)
D = d_inert / rc
S = make_surface(64, 64, 32, 32, D / 10, [(-5, 1), (5, -1)])
u = np.full((64, 64), np.pi)
chunk = int(round(1.0 / S.dt))
for _ in range(16):
    u = advance(u, S, chunk)
    loops, joined, _, _ = trace_steps(u, S)
    assert len(loops) == 0 and joined
far_rise = u[-1, -1] - S.theta[-1, -1] - np.pi
far_law = np.arcsin(D / 2)
assert abs(far_rise - far_law) < 0.15, (far_rise, far_law)

# ---- active pair on the grid: repeated automatic reconnection
D = d_active / rc
half = 14
S = make_surface(148, 136, 74, 48, D / (2 * half), [(-half, 1), (half, -1)])
u = np.full((S.nx, S.ny), np.pi)
probe = (S.ix0, S.jy0 + int(round(8 / S.h)))
t, previous, chunk = 0.0, 0, 10
events, probe_u, boxes = [], [], []
while len(events) < 3 and t < 75:
    u = advance(u, S, chunk)
    t += chunk * S.dt
    loops, joined, label, cx = trace_steps(u, S)
    assert joined
    if len(loops) > previous:
        events.append(t - 0.5 * chunk * S.dt)
        probe_u.append(u[probe])
        right, left, row = S.ix0 + half, S.ix0 - half, S.jy0
        for loop in loops:
            on_right = label[right + 1:S.nx, row] == loop
            on_left = label[1:left, row] == loop
            # one step down going out on either side: encloses both cores
            assert np.sum(cx[right:, row][on_right]) == -1
            assert np.sum(cx[:left - 1, row][on_left]) == 1
        a, b = np.nonzero(label == loops[0])
        boxes.append((np.ptp(a) * S.h * rc, np.ptp(b) * S.h * rc))
    previous = len(loops)
assert len(events) == 3, events
t_contact, _ = bowing_step(D, 60)
assert t_contact is not None
assert abs(events[0] / t_contact - 1) < 0.06, (events, t_contact)
period = events[2] - events[1]
assert abs(period * omega / TWO_PI - 1) < 0.10, (events, TWO_PI / omega)
layers = (probe_u[2] - probe_u[1]) / TWO_PI
assert abs(layers - 1) < 0.06, layers

# ---- sizes of neglected effects
phi = np.linspace(0, TWO_PI, 3601)
dphi = phi[1] - phi[0]
b_phi = 1 + 0.05 * np.cos(3 * phi)
stiff = b_phi[1:-1] + np.diff(b_phi, 2) / dphi**2
stiff_change = np.max(np.abs(stiff - 1))
shear, burgers = 1.0e10, lattice / np.sqrt(2)     # Pa (rough), nm
strain_density = 0.5 * shear * (burgers / (TWO_PI * rc))**2
strain_eV = strain_density * pair_area * step_height * 1e-27 / const.e
z = 2 * rc / xs
curved_flux = 0.5 * (iv(1, z) / iv(0, z) + kv(1, z) / kv(0, z))
delay = quad(lambda g: (2 / (1 + np.tanh(g / (2 * xs))) - 1) / (2 * v0),
             0, 40 * xs)[0]
assert abs(delay / (xs / (2 * v0)) - 1) < 1e-6
c = np.linspace(0, 1, 1001)
gt_error = np.max(np.abs(((1 + sigma) - (1 + sigma)**c) / sigma - (1 - c)))
n = 199
spring = beta / (d_active / (n + 1)) * (2 * np.eye(n) - np.eye(n, k=1)
                                         - np.eye(n, k=-1))
wander = np.sqrt(kT * np.linalg.inv(spring)[n // 2, n // 2])
assert abs(wander / np.sqrt(kT * d_active / (4 * beta)) - 1) < 1e-6
eq_flux = v0 / (2 * xs * pair_area * sigma)       # pairs per nm2 per s
mass_cd = 112.41 * const.atomic_mass
pressure = eq_flux * 1e18 * np.sqrt(TWO_PI * mass_cd * const.k * T)

print("INPUTS (illustrative values)")
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"lattice constant {lattice:.3f} nm")
print(f"step energy {beta:.2f} eV/nm, supersaturation {sigma:.2f}")
print(f"straight-step speed {v0:.0f} nm/s, diffusion length {xs:.0f} nm")
print(f"active pair {d_active:.0f} nm, inert pair {d_inert:.0f} nm")
print("DERIVED SCALES")
print(f"bilayer height {step_height:.4f} nm")
print(f"area per pair {pair_area:.4f} nm2")
print(f"driving force {dmu:.6f} eV per pair")
print(f"critical radius rc {rc:.3f} nm")
print(f"critical separation 2rc {2*rc:.3f} nm")
print(f"time unit rc/v0 {tau:.4f} s")
print("TESTS (lengths in rc, times in rc/v0)")
print(f"island radius at t=3: grid {R_grid:.4f}, law {R_law:.4f}")
print(f"spiral frequency: shooting {omega:.6f}, grid {omega_grid:.4f}")
print(f"spiral period {TWO_PI/omega:.3f}, far arm spacing same number")
print(f"d=1.9: apex {apex_below:.4f}, arc formula {apex_arc:.4f}")
print(f"d=2.1: moving curve meets itself at t={hit_above:.2f}")
print(f"inert pair d/rc {d_inert/rc:.4f}, closed loops 0 at all checks")
print(f"inert far rise: grid {far_rise:.4f}, arcsin {far_law:.4f} rad")
print(f"active pair d/rc {D:.4f}, grid spacing {S.h:.4f}")
print(f"first contact: grid {events[0]:.2f}, curve {t_contact:.2f}")
print(f"reconnections at t = {events[0]:.2f}, {events[1]:.2f}, "
      f"{events[2]:.2f}")
print(f"time resolution of reconnections {chunk*S.dt:.3f}")
print(f"emission period, last two loops {period:.2f}")
print(f"layers gained at probe in that period {layers:.4f}")
print("EXAMPLE IN LABORATORY UNITS")
print("reconnection times " + ", ".join(f"{e*tau:.2f}" for e in events)
      + " s")
print(f"first loop at birth {boxes[0][0]:.0f} x {boxes[0][1]:.0f} nm")
print(f"third loop at birth {boxes[2][0]:.0f} x {boxes[2][1]:.0f} nm")
print(f"emission period {period*tau:.3f} s")
rate = step_height / (period * tau)
print(f"growth rate {rate:.4f} nm/s = {rate*3.6:.3f} um/h")
print(f"far step spacing of a single spiral {TWO_PI/omega*rc:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"stiffness change for 5% threefold energy {100*stiff_change:.0f} %")
print(f"strain energy at r=rc / driving force {strain_eV/dmu:.3f}")
print(f"  (rough shear modulus {shear/1e9:.0f} GPa, b {burgers:.3f} nm)")
print(f"diffusion flux factor at radius 2rc {curved_flux:.3f}")
print(f"contact delay by shared terrace {delay:.3f} s")
print(f"largest Gibbs-Thomson nonlinearity {100*gt_error:.2f} % of v0")
print(f"thermal midpoint wander of pinned step {wander:.2f} nm")
print(f"  as a time shift {wander/v0:.3f} s")
print(f"2D nucleation barrier {barrier:.3f} eV = {barrier/kT:.1f} kT")
print(f"implied equilibrium flux {eq_flux:.0f} pairs/(nm2 s)")
print(f"implied Cd pressure {pressure/const.torr:.2e} Torr")
print("verified")
```

Printed output:

```
INPUTS (illustrative values)
temperature 673 K, kT 0.05799 eV
lattice constant 0.648 nm
step energy 0.10 eV/nm, supersaturation 0.05
straight-step speed 40 nm/s, diffusion length 10 nm
active pair 50 nm, inert pair 8 nm
DERIVED SCALES
bilayer height 0.3741 nm
area per pair 0.1818 nm2
driving force 0.002830 eV per pair
critical radius rc 6.426 nm
critical separation 2rc 12.852 nm
time unit rc/v0 0.1606 s
TESTS (lengths in rc, times in rc/v0)
island radius at t=3: grid 3.9262, law 3.9263
spiral frequency: shooting 0.330958, grid 0.3358
spiral period 18.985, far arm spacing same number
d=1.9: apex 0.6877, arc formula 0.6878
d=2.1: moving curve meets itself at t=26.85
inert pair d/rc 1.2450, closed loops 0 at all checks
inert far rise: grid 0.6738, arcsin 0.6719 rad
active pair d/rc 7.7811, grid spacing 0.2779
first contact: grid 18.44, curve 19.16
reconnections at t = 18.44, 36.78, 54.93
time resolution of reconnections 0.193
emission period, last two loops 18.15
layers gained at probe in that period 1.0009
EXAMPLE IN LABORATORY UNITS
reconnection times 2.96, 5.91, 8.82 s
first loop at birth 200 x 157 nm
third loop at birth 204 x 159 nm
emission period 2.915 s
growth rate 0.1283 nm/s = 0.462 um/h
far step spacing of a single spiral 122.0 nm
NEGLECTED EFFECTS
stiffness change for 5% threefold energy 40 %
strain energy at r=rc / driving force 0.097
  (rough shear modulus 10 GPa, b 0.458 nm)
diffusion flux factor at radius 2rc 0.940
contact delay by shared terrace 0.125 s
largest Gibbs-Thomson nonlinearity 0.61 % of v0
thermal midpoint wander of pinned step 2.69 nm
  as a time shift 0.067 s
2D nucleation barrier 2.019 eV = 34.8 kT
implied equilibrium flux 220 pairs/(nm2 s)
implied Cd pressure 1.72e-04 Torr
verified
```
